Thermal Expansion and the Room-Temperature Gap Slope of GaN

With rough parameters for gallium nitride, the band gap at 300 K falls by about 0.42 meV for each kelvin of heating. About a quarter of this, 0.11 meV, can be found without any knowledge of how electrons scatter from phonons. It follows from three mechanical and optical numbers: how much the crystal swells on heating, how stiff it is, and how its gap responds to pressure.

**The estimate on one line of thought**

Take a volume expansivity of 1.4×10⁻⁵ per kelvin, a bulk modulus of 200 GPa and a gap that rises by 0.04 eV per GPa. One kelvin of heating enlarges the volume by the fraction 1.4×10⁻⁵. To produce the same enlargement at constant temperature, one would have to lower the pressure by

200 GPa × 1.4×10⁻⁵ = 2.8×10⁻³ GPa,

which is 2.8 MPa. Pressure raises the gap, so lowering it reduces the gap, by

2.8×10⁻³ GPa × 0.04 eV/GPa = 1.12×10⁻⁴ eV.

The expansion part of the slope is therefore about −0.11 meV/K. The argument replaces thermal swelling by a release of pressure. It remains to show what this replacement separates from the rest of the slope, and what it costs in a crystal that is not isotropic.

**The derivation at constant pressure**

Let E be the gap, T the temperature, V the volume and P the hydrostatic pressure. Equations are in atomic units, with Boltzmann's constant k kept so that T can be in kelvin. Consider first a cubic or isotropic crystal. Its state is fixed by T and V, so the gap is a function E(T,V). At constant pressure V itself depends on T, and the chain rule gives

(∂E/∂T)_P = (∂E/∂T)_V + (∂E/∂V)_T (∂V/∂T)_P.

The volume expansivity is defined by

α_V = (1/V)(∂V/∂T)_P,

so the last factor is V α_V:

(∂E/∂T)_P = (∂E/∂T)_V + α_V V(∂E/∂V)_T.   (1)

The volume derivative can be replaced by the pressure coefficient g = (∂E/∂P)_T. At fixed temperature,

g = (∂E/∂V)_T (∂V/∂P)_T.

The isothermal bulk modulus is B = −V(∂P/∂V)_T, hence (∂V/∂P)_T = −V/B. The minus sign records that pressure compresses the crystal. Therefore

g = −(V/B)(∂E/∂V)_T, or V(∂E/∂V)_T = −Bg.   (2)

Inserting (2) in (1) gives

(∂E/∂T)_P = (∂E/∂T)_V − B α_V g.   (3)

This is an identity between derivatives at one temperature and pressure. It assumes neither weak electron-phonon coupling nor harmonic vibrations. For the example, (2) gives −200 × 0.04 = −8 eV per unit of ln V, and multiplication by α_V returns −0.112 meV/K. The sign follows from the signs of α_V and g: a material that contracts on heating, or whose gap falls under pressure, has an expansion part of the opposite sign. If both signs are reversed, the part is again negative.

The product Bα_V has a direct meaning. For small changes,

dV/V = α_V dT − dP/B.

If the volume is held fixed, dV = 0 and

(∂P/∂T)_V = Bα_V.   (4)

Heating at constant pressure can thus be done in two stages. First the crystal is heated by one kelvin at fixed volume: the gap changes by the first term of (3), and the pressure rises by 2.8 MPa. Then this pressure is released at fixed temperature, and the gap changes by −0.112 meV.

The inputs are rough, and their errors multiply. If α_V is uncertain by 10% and B and g by 5% each, the slope lies between −0.091 and −0.136 meV/K when all three errors act in the same direction. A second significant figure is as much as the estimate can carry.

**Why the expansivity has this size, and why it changes with temperature**

The value of α_V can be understood in the quasi-harmonic approximation, in which the vibrations are harmonic at each volume but their frequencies depend on volume. Let ω_i be the frequencies belonging to one formula unit and Φ(V) the energy of the static lattice. The free energy is

F = Φ(V) + Σ_i [ω_i/2 + kT ln(1 − exp(−ω_i/kT))].

Differentiating one term of the sum with respect to its frequency gives

∂F/∂ω_i = 1/2 + 1/(exp(ω_i/kT) − 1) = 1/2 + n_i,

where n_i is the mean phonon number. Suppose all modes share one Grüneisen parameter γ = −d ln ω_i/d ln V, so that dω_i/dV = −γω_i/V. The pressure is then

P = −(∂F/∂V)_T = −dΦ/dV + (γ/V) Σ_i ω_i(n_i + 1/2).

The sum is the vibrational energy U. With γ constant, its temperature derivative at fixed volume is the heat capacity C_V, so

(∂P/∂T)_V = γC_V/V.

Comparison with (4) gives

α_V = γC_V/(BV).   (5)

A model crystal shows the size. It has three acoustic modes at 0.025 eV and three optical modes at 0.075 eV per formula unit, γ = 1.05 and a static volume of 22.8 Å³. These are round values in the range of GaN, not a first-principles calculation. At 300 K the heat capacity is 4.35k, or 3.75×10⁻⁴ eV/K, and the bulk modulus is 201 GPa. With the static volume, BV is 28.6 eV and

α_V ≈ 1.05 × 3.748×10⁻⁴ / 28.63 = 1.37×10⁻⁵ per kelvin,

where one more digit of each input has been kept.

The equilibrium volume is slightly larger than the static one, because the vibrational pressure γU/V is positive. With it, the model expansivity is 1.36×10⁻⁵ per kelvin.

The same crystal provides a test of (3). Its gap was given a part that depends on volume and a part that falls as the phonon numbers rise. Equilibrium volumes were found from the free energy, and the gap was differenced along paths of constant pressure and of constant volume. The two slopes are −0.4287 and −0.3182 meV/K. Their difference, −0.1105 meV/K, agrees with −Bα_V g formed from the model's own B = 201.2 GPa, α_V = 1.364×10⁻⁵ per kelvin and g = 0.04027 eV/GPa. The agreement tests the separation, not the choice of model.

The model also makes clear what g contains. When the crystal expands, the frequencies fall, the phonon numbers rise and the phonon part of the gap falls further. A pressure coefficient taken at 300 K includes this effect. Equation (3) therefore requires g at the temperature of interest, and its last term is not purely the response of a motionless lattice.

Equation (5) also limits the use of the result. As the crystal cools, its modes freeze out, C_V tends to zero and so does α_V. If the 300 K slope were kept constant down to 1 K, the expansion shift over that interval would be 0.112 × 299 = 33.5 meV. In the model the actual expansion is 0.53 of the constant-rate value. Applied to the 33.5 meV of the first estimate, this ratio leaves a shift of about 18 meV. The ratio belongs to the model, in which all modes share one γ. If the expansivity follows a Debye curve with a characteristic temperature near 900 K, as fits to the measured expansion of GaN suggest, the ratio is nearer 0.44 and the shift is smaller.

Above room temperature the error is smaller and has the other sense. Between 300 and 450 K the model expands 1.11 times as much as the constant rate predicts. The optical energy of 75 meV is still well above kT, which is 26 meV at 300 K, so the heat capacity continues to rise. Changes in BV also contribute; the two effects have not been separated here.

**What the hexagonal axis changes**

GaN in its usual wurtzite form has two independent lattice lengths, a and c. Equation (3) still holds if "fixed volume" means a volume held by hydrostatic pressure, since T and V then still determine the state. But the ratio c/a may change with temperature at that fixed volume, and its effect on the gap is counted in the first term of (3). To obtain the whole effect of thermal strain, one must compare with a crystal whose a and c are both frozen.

Let ε_a and ε_c be the strains along the axes, positive for extension. To first order,

dE = 2D_a ε_a + D_c ε_c,   (6)

where the factor 2 counts the two directions in the basal plane. The coefficients D_a and D_c include the relaxation of the atoms within the cell. The linear form is meant for strains small enough not to reorder the closely spaced upper valence bands.

Let χ_a and χ_c be the linear compressibilities, so that pressure produces the strains −χ_a P and −χ_c P. Adding the three strains gives the relative volume change, hence

2χ_a + χ_c = 1/B,
g = −(2D_a χ_a + D_c χ_c).   (7)

Free thermal expansion produces the strains α_a and α_c per kelvin. Separate from each a part with the shape of a pressure strain:

α_a = Bα_V χ_a + η_a,
α_c = Bα_V χ_c + η_c.

Since 2α_a + α_c = α_V, and the pressure-shaped parts also add up to Bα_V(1/B) = α_V, the remainders satisfy 2η_a + η_c = 0. Thus η_a = −η_c/2. Inserting the strains in (6) gives the slope due to all thermal strain:

s = Bα_V(2D_a χ_a + D_c χ_c) + 2D_a η_a + D_c η_c.

By (7) the first term is −Bα_V g. The other two combine to (D_c − D_a)η_c, and

s = −Bα_V g + (D_c − D_a)(α_c − Bα_V χ_c).   (8)

The correction vanishes if thermal and pressure strains have the same shape, or if the gap responds equally to strain along a and c.

For rough GaN-like values take α_a = 5.5×10⁻⁶ and α_c = 3.0×10⁻⁶ per kelvin, which add up to the stated α_V, and χ_c = 0.001782 per GPa. A difference D_c − D_a of −6 eV is assumed. Together with g = 0.04 eV/GPa, it fixes D_a = −5.86 eV and D_c = −11.86 eV. The pressure-shaped strain along c is

200 × 1.4×10⁻⁵ × 0.001782 = 4.99×10⁻⁶ per kelvin,

so η_c = −1.99×10⁻⁶ per kelvin. The correction is (−6 eV) × (−1.99×10⁻⁶ per kelvin) = +0.012 meV/K, and the total thermal-strain slope is −0.100 meV/K.

The magnitude falls by 11% relative to the first estimate. The crystal expands less along c than a pressure release of the same volume would make it do, and c is the direction in which strain lowers this gap most strongly. With these inputs the correction is comparable with the assumed input errors. Its size depends directly on the rough value of D_c − D_a, and just as strongly on how α_V is divided between the axes. Reported expansivities of GaN scatter, and the pair used here is strongly anisotropic. With α_a = 4.25×10⁻⁶ and α_c = 3.8×10⁻⁶ per kelvin, closer to temperature-resolved measurements at 300 K, η_c is −0.58×10⁻⁶ per kelvin and the correction is only +0.0035 meV/K.

**A film that cannot expand freely**

GaN transistors can be grown on silicon. As a limiting model, let a thin film with its c axis normal to the surface be bonded to a thick, flat substrate at the same temperature, without slip or plastic relaxation. In the plane the film must follow the substrate expansivity α_s. Along c it is free of stress.

Stress comes from the difference between total and free thermal strain. Per kelvin, these elastic strains are α_s − α_a in the plane and ε_c − α_c along the normal. Zero normal stress requires

2C₁₃(α_s − α_a) + C₃₃(ε_c − α_c) = 0,

where C₁₃ and C₃₃ are elastic stiffnesses. Solving for the normal strain rate gives

ε_c = α_c + (2C₁₃/C₃₃)(α_a − α_s).   (9)

With C₁₃ = 100 GPa, C₃₃ = 380 GPa and a rough silicon value α_s = 2.6×10⁻⁶ per kelvin,

ε_c = 3.0×10⁻⁶ + 0.526 × 2.9×10⁻⁶ = 4.53×10⁻⁶ per kelvin.

The film expands more along c than a free crystal, because the substrate holds it back in the plane. Equation (6) then gives

2(−5.86)(2.6×10⁻⁶) + (−11.86)(4.53×10⁻⁶) = −8.4×10⁻⁵ eV/K,

or −0.084 meV/K. This is 16% smaller in magnitude than the free hexagonal result, with the same material coefficients. With the less anisotropic pair of expansivities the film slope is −0.086 meV/K against −0.095 meV/K for the free crystal, a reduction of just under 10%.

Keeping those coefficients assumes that the upper valence bands have the same order as in the free crystal. In GaN an in-plane tension of the order of 0.1% can change that order. A film on silicon may reach such a tension on cooling from its growth temperature, unless buffer layers compensate it. D_a and D_c must then be found anew for the strained film.

Two limits help to read (9). If α_s = α_a, the film expands as a free crystal and (8) is recovered. If the surroundings do not expand at all, α_s = 0 and ε_c = 5.9×10⁻⁶ per kelvin, so the slope is −0.070 meV/K. The second limit represents a thin heated layer held in the plane by material that stays cool. Even there the strain part does not vanish, because the layer still expands along its normal.

**Comparison with the total slope**

The Varshni form describes the total temperature dependence of a gap by two parameters, here called A and β:

E(T) = E(0) − AT²/(T + β).

Its derivative is

dE/dT = −A[2T(T + β) − T²]/(T + β)²
= −AT(T + 2β)/(T + β)².

With the rough values A = 0.9 meV/K and β = 800 K, the slope at 300 K is

−0.9 × 300 × 1900/1100² = −0.424 meV/K.

The first estimate of −0.112 meV/K is 26% of this. The remaining −0.312 meV/K is the slope at fixed volume: the effect of lattice vibrations on the electron energies, together with the small effect of the changing c/a ratio. If all thermal strain is removed by means of (8), −0.324 meV/K is left. The isobaric slope of the model crystal is close to the Varshni value because its phonon couplings were chosen to give that size, so this closeness is no evidence about GaN.

All these inputs are rounded, and the strain coefficients and the expansivities are the least certain. The value α_V = 1.4×10⁻⁵ per kelvin lies at the upper end of those reported for GaN near room temperature; with 1.23×10⁻⁵ the first estimate becomes −0.098 meV/K, or 23% of the total. The assumption most plainly broken by a device on silicon is free expansion. In the clamped model this moves the estimate from −0.112 to −0.084 meV/K, including the hexagonal correction. Buffer layers, wafer bending and uneven heating can change the in-plane strain further, and their effect has not been calculated.

**The effect on carrier density**

Consider a device heated from 300 to 450 K. At the constant rate of the first estimate, expansion changes the gap by −0.112 × 150 = −16.8 meV. Multiplied by the model's expansion ratio of 1.11, this becomes −18.6 meV.

For nondegenerate carriers, let μ be the chemical potential, E_c and E_v the band edges, and N_c and N_v the effective densities of states. Then

n = N_c exp[−(E_c − μ)/kT],
p = N_v exp[−(μ − E_v)/kT].

In an intrinsic crystal n = p = n_i, where n_i now denotes the intrinsic carrier density and no longer a phonon number. Multiplying the two equations removes μ, and the square root gives

n_i = √(N_c N_v) exp(−E/2kT).

At fixed temperature and masses, a gap change ΔE multiplies n_i by exp(−ΔE/2kT). At 450 K, 2kT is 77.6 meV, and the constant-rate shift gives

exp(16.8/77.6) = 1.24.

An increase of 24% sounds appreciable, but its base is tiny. With a reference gap of 3.4 eV held at 450 K, an electron mass of 0.2 and a single hole mass of 1.5 electron masses, n_i is about 1.7 per cm³. The shift raises it to about 2.1 per cm³. Neither value matters beside any practical doping density, and equilibrium intrinsic carriers cannot supply a significant leakage current at this temperature.

The linear shift also affects how a gap is read from an Arrhenius plot. Write the gap near T₀ = 300 K, with all other changes held fixed, as E(T) = E₀ + s(T − T₀). Then

exp(−E/2kT) = exp(−s/2k) exp[−(E₀ − sT₀)/2kT].

The first factor does not depend on temperature. The exponential therefore contributes (E₀ − sT₀)/2 to the activation energy, so the gap read from it is E₀ − sT₀, not the gap E₀ at 300 K. In a real plot the full slope of −0.424 meV/K enters and gives a difference of 127 meV, and the factor T^(3/2) in √(N_c N_v) adds a further 3kT = 78 meV unless it is divided out. For the expansion part alone, s = −0.112 meV/K, the difference is 33.6 meV. This is a linear extrapolation to 0 K, and it exceeds the roughly 18 meV found above for nearly the same interval with the model's expansion ratio, because the expansivity vanishes on cooling.

The numerical output below lists the inputs and intermediate values to more digits than the physical estimate warrants, so that the arithmetic can be followed.

Numbers as computed

```
MAIN ESTIMATE (rough GaN inputs)
volume expansivity: 1.4e-05 1/K
bulk modulus: 200 GPa
gap pressure coefficient: 0.04 eV/GPa
thermal pressure per kelvin: 2.8 MPa/K
gap change per unit ln V: -8 eV
expansion part of gap slope: -0.112 meV/K
weakest slope, inputs off by 10,5,5 %: -0.09097 meV/K
strongest slope, same errors: -0.1358 meV/K
MODEL CRYSTAL AT 300 K
static volume per formula unit: 22.8 angstrom^3
Gruneisen parameter: 1.05
acoustic mode energy: 0.025 eV
optical mode energy: 0.075 eV
heat capacity per formula unit: 4.349 k
model volume expansivity: 1.364e-05 1/K
model bulk modulus: 201.2 GPa
model pressure coefficient: 0.04027 eV/GPa
model isobaric slope: -0.428663 meV/K
model isochoric slope: -0.318149 meV/K
difference of those slopes: -0.110514 meV/K
minus B alpha g in model: -0.110514 meV/K
HEXAGONAL CRYSTAL AND FILM
expansivity along a: 5.5e-06 1/K
expansivity along c: 3e-06 1/K
C13 after scaling: 100.1 GPa
C33 after scaling: 380.4 GPa
compressibility along c: 0.001782 1/GPa
deformation coefficient D_a: -5.862 eV
deformation coefficient D_c: -11.86 eV
shear correction: 0.01193 meV/K
free hexagonal expansion slope: -0.1001 meV/K
silicon substrate expansivity: 2.6e-06 1/K
clamped film strain rate along c: 4.526e-06 1/K
clamped film strain-induced slope: -0.08417 meV/K
TOTAL SLOPE AND TEMPERATURE OF USE
Varshni coefficient: 0.9 meV/K
Varshni temperature: 800 K
total slope at 300 K: -0.424 meV/K
expansion share of total: 26.42 %
remainder after main estimate: -0.312 meV/K
actual/constant-rate expansion, 1-300 K: 0.5289
actual/constant-rate expansion, 300-450 K: 1.106
constant-rate gap shift, 300-450 K: -16.8 meV
shift with model expansion: -18.57 meV
reference gap for carrier density: 3.4 eV
electron mass: 0.2 electron masses
hole mass: 1.5 electron masses
n_i at 450 K, reference gap: 1.708 cm^-3
n_i factor from constant-rate shift: 1.242
```
